# When do oxide fronts growing from parallel lines meet?: a numerical check

```python
# Result under test: oxide fronts that start on parallel lines a distance L apart
# and each advance g per cycle along an inert plane meet after L/(2 g) cycles.
# For L = 40 nm and g = 0.1 nm this is 200 cycles.
# Further results: film thickness at the seam midway between the lines, and the
# effect of late starts, wide starting strips, uneven spacing and point nuclei.
# Symbols: spacing = L, growth = g, radius = g * cycles, all lengths in nm.
# Integer lengths in units of 0.01 nm are used where whole cycles are counted.

import math
import numpy as np
from scipy.spatial import cKDTree

UNIT = 0.01                      # nm, width of one cell of the plane
SPACING_CELLS = 4000
GROWTH_CELLS = 10
spacing = SPACING_CELLS * UNIT
growth = GROWTH_CELLS * UNIT
rng = np.random.default_rng(12345)


def covering_cycle(cells, advance, delay_left=0, delay_right=0, strip=0):
    """Count cycles until every cell between two lines is covered.

    In one cycle oxide spreads to its neighbour cell 'advance' times.
    A line is inactive for its delay; 'strip' cells beside each line
    are covered at the start.
    """
    covered = np.zeros(cells + 2, dtype=bool)   # the end cells are the lines
    if strip:
        covered[:strip + 1] = True
        covered[-strip - 1:] = True
    cycle = 0
    while not covered[1:-1].all():
        cycle += 1
        if cycle > delay_left:
            covered[0] = True
        if cycle > delay_right:
            covered[-1] = True
        for _ in range(advance):
            spread = covered.copy()
            spread[1:] |= covered[:-1]
            spread[:-1] |= covered[1:]
            covered = spread
    return cycle


def meeting_formula(cells, advance, delay_sum=0):
    """Smallest whole number not below L/(2g) + delay_sum/2."""
    numerator = cells + advance * delay_sum
    return -(-numerator // (2 * advance))


# Meeting time: explicit covering against the formula
meeting = meeting_formula(SPACING_CELLS, GROWTH_CELLS)
assert meeting == 200
assert covering_cycle(SPACING_CELLS, GROWTH_CELLS) == meeting
for cells, advance in [(4010, 10), (4000, 9), (4000, 11), (2770, 7)]:
    assert covering_cycle(cells, advance) == meeting_formula(cells, advance)

# Late starts, including one beyond the range of the two-front formula
for left, right in [(0, 30), (30, 30), (0, 31), (12, 75)]:
    counted = covering_cycle(SPACING_CELLS, GROWTH_CELLS, left, right)
    assert counted == meeting_formula(SPACING_CELLS, GROWTH_CELLS, left + right)
single_front = SPACING_CELLS // GROWTH_CELLS
assert covering_cycle(SPACING_CELLS, GROWTH_CELLS, 0, 500) == single_front

# Starting strip of total width 2 nm centred on each line
strip_width_cells = 200
strip_meeting = meeting_formula(SPACING_CELLS - strip_width_cells, GROWTH_CELLS)
assert covering_cycle(SPACING_CELLS, GROWTH_CELLS,
                      strip=strip_width_cells // 2) == strip_meeting

# Thickness: grow the profile of one line cycle by cycle along all directions.
# reach[i] is the distance from the line to the oxide surface at height z[i].
# The height step also sets the growth directions, which are sparsest near the
# vertical; it must be fine enough to keep the top of the oxide round.
target_thickness = 5.0
target_cycles = math.ceil(math.hypot(spacing / 2, target_thickness) / growth)
steps_per_growth = 80
dz = growth / steps_per_growth
z = np.arange(int(round(21.0 / dz)) + 1) * dz
reach = np.full(z.size, -np.inf)
reach[0] = 0.0
saved = {}
for cycle in range(1, target_cycles + 1):
    grown = np.full(z.size, -np.inf)
    for k in range(-steps_per_growth, steps_per_growth + 1):
        sideways = math.sqrt(max(growth**2 - (k * dz)**2, 0.0))
        if k >= 0:
            grown[k:] = np.maximum(grown[k:], reach[:z.size - k] + sideways)
        else:
            grown[:k] = np.maximum(grown[:k], reach[-k:] + sideways)
    reach = grown
    saved[cycle] = reach


def simulated_seam(cycle):
    """Height of the grown oxide midway between the lines; None if bare."""
    reached = z[saved[cycle] >= spacing / 2 - 1e-9]
    return reached.max() if reached.size else None


def seam_thickness(cycle):
    return math.sqrt(max((growth * cycle)**2 - (spacing / 2)**2, 0.0))


assert simulated_seam(meeting - 1) is None
assert simulated_seam(meeting) == 0.0
# Tolerance 0.02 nm: height grid and finite set of growth directions
for cycle in (meeting + 1, meeting + 3, target_cycles - 1, target_cycles):
    assert abs(simulated_seam(cycle) - seam_thickness(cycle)) < 0.02
assert simulated_seam(target_cycles - 1) < target_thickness
assert simulated_seam(target_cycles) >= target_thickness

top_thickness = growth * meeting
assert abs(z[saved[meeting] >= -1e-9].max() - top_thickness) < 2 * dz
mean_thickness = math.pi * spacing / 8
profile = np.maximum(saved[meeting], 0.0)
area = dz * (profile.sum() - 0.5 * (profile[0] + profile[-1]))
simulated_mean = area / (spacing / 2)
assert abs(simulated_mean - mean_thickness) < 0.02

# Uneven spacing: gaps spread evenly over spacing +- half_range
half_range = 10.0
radius = growth * meeting
gaps = rng.uniform(spacing - half_range, spacing + half_range, 200000)
bare_uneven = half_range / (4 * spacing)
sampled = np.maximum(gaps - 2 * radius, 0).sum() / gaps.sum()
assert abs(sampled - bare_uneven) < 0.002       # sampling error about 0.0002
last_uneven = math.ceil((spacing + half_range) / (2 * growth) - 1e-9)
widest_cells = int(round((spacing + half_range) / UNIT))
assert covering_cycle(widest_cells, GROWTH_CELLS) == last_uneven

# Fully random lines with the same mean spacing
line_count = 200000
positions = np.sort(rng.uniform(0, line_count * spacing, line_count))
random_gaps = np.diff(positions)
bare_random = math.exp(-2 * radius / spacing)
cycles_one_percent = math.ceil(spacing * math.log(100) / (2 * growth))
for cycle in (100, meeting, cycles_one_percent):
    sampled = (np.maximum(random_gaps - 2 * growth * cycle, 0).sum()
               / random_gaps.sum())
    expected = math.exp(-2 * growth * cycle / spacing)
    # five standard deviations of the sampled mean excess gap
    assert abs(sampled - expected) < 5 * math.sqrt(2 * expected / line_count)

# Point nuclei between regular lines
nuclei_per_cm2 = 1e11
nuclei_density = nuclei_per_cm2 * 1e-14         # per nm^2
box = 4000.0                                    # nm, holds 100 lines
nuclei = rng.uniform(0, box, (rng.poisson(nuclei_density * box**2), 2))
tree = cKDTree(nuclei, boxsize=box)
half_way = meeting // 2
half_radius = growth * half_way
bare_lines_half = 1 - 2 * half_radius / spacing
bare_nuclei_half = bare_lines_half * math.exp(
    -math.pi * nuclei_density * half_radius**2)
probes = rng.uniform(0, box, (100000, 2))
offset = probes[:, 0] % spacing
line_distance = np.minimum(offset, spacing - offset)
nucleus_distance = tree.query(probes)[0]
sampled = np.mean((line_distance > half_radius)
                  & (nucleus_distance > half_radius))
assert abs(sampled - bare_nuclei_half) < 0.02   # finite number of nuclei

seam_still_bare = math.exp(-math.pi * nuclei_density * radius**2)
seam_probes = rng.uniform(0, box, (100000, 2))
seam_probes[:, 0] = (np.floor(seam_probes[:, 0] / spacing) + 0.5) * spacing
sampled = np.mean(tree.query(seam_probes)[0] > radius)
assert abs(sampled - seam_still_bare) < 0.04    # finite number of nuclei

# Worked example
print("INPUTS")
print(f"line spacing: {spacing:.1f} nm")
print(f"advance of each front: {growth:.2f} nm per cycle")
print("MEETING OF THE FRONTS")
print(f"closing of the gap: {2 * growth:.2f} nm per cycle")
for cycle in (100, meeting - 4, meeting - 1, meeting):
    gap = (SPACING_CELLS - 2 * GROWTH_CELLS * cycle) * UNIT
    print(f"bare gap after {cycle} cycles: {gap:.1f} nm")
print(f"fronts meet after: {meeting} cycles")
print(f"path of each front: {growth * meeting:.1f} nm")
print(f"one front crossing alone: {single_front} cycles")
print("THICKNESS, EQUAL GROWTH ALONG ALL NORMALS")
print(f"on the lines at meeting: {top_thickness:.1f} nm")
print(f"mean at meeting: {mean_thickness:.2f} nm")
print(f"mean at meeting, grown numerically: {simulated_mean:.2f} nm")
for cycle in (meeting, meeting + 1, target_cycles - 1, target_cycles):
    print(f"seam after {cycle} cycles: {seam_thickness(cycle):.2f} nm")
print(f"seam after {target_cycles} cycles, grown numerically: "
      f"{simulated_seam(target_cycles):.2f} nm")
print(f"at least {target_thickness:.0f} nm everywhere: {target_cycles} cycles")
print("NEGLECTED EFFECTS")
for advance in (9, 11):
    print(f"meeting if advance is {advance * UNIT:.2f} nm: "
          f"{meeting_formula(SPACING_CELLS, advance)} cycles")
print("one line 30 cycles late: "
      f"{meeting_formula(SPACING_CELLS, GROWTH_CELLS, 30)} cycles")
print("both lines 30 cycles late: "
      f"{meeting_formula(SPACING_CELLS, GROWTH_CELLS, 60)} cycles")
print(f"starting strip {strip_width_cells * UNIT:.0f} nm wide: "
      f"{strip_meeting} cycles")
print(f"spacings {spacing - half_range:.0f} to {spacing + half_range:.0f} nm, "
      f"bare after {meeting} cycles: {100 * bare_uneven:.2f} %")
print(f"same spacings, widest gap closes: {last_uneven} cycles")
print(f"random lines, bare after {meeting} cycles: {100 * bare_random:.1f} %")
print(f"random lines, bare part down to 1 %: {cycles_one_percent} cycles")
print(f"point nuclei: {nuclei_per_cm2:.0e} per cm2")
print(f"bare after {half_way} cycles, lines only: {100 * bare_lines_half:.1f} %")
print(f"bare after {half_way} cycles, with nuclei: "
      f"{100 * bare_nuclei_half:.1f} %")
print(f"seam not reached by nuclei at {meeting} cycles: "
      f"{100 * seam_still_bare:.1f} %")
print("finished without a failed check")
```

It prints:

```
INPUTS
line spacing: 40.0 nm
advance of each front: 0.10 nm per cycle
MEETING OF THE FRONTS
closing of the gap: 0.20 nm per cycle
bare gap after 100 cycles: 20.0 nm
bare gap after 196 cycles: 0.8 nm
bare gap after 199 cycles: 0.2 nm
bare gap after 200 cycles: 0.0 nm
fronts meet after: 200 cycles
path of each front: 20.0 nm
one front crossing alone: 400 cycles
THICKNESS, EQUAL GROWTH ALONG ALL NORMALS
on the lines at meeting: 20.0 nm
mean at meeting: 15.71 nm
mean at meeting, grown numerically: 15.70 nm
seam after 200 cycles: 0.00 nm
seam after 201 cycles: 2.00 nm
seam after 206 cycles: 4.94 nm
seam after 207 cycles: 5.34 nm
seam after 207 cycles, grown numerically: 5.33 nm
at least 5 nm everywhere: 207 cycles
NEGLECTED EFFECTS
meeting if advance is 0.09 nm: 223 cycles
meeting if advance is 0.11 nm: 182 cycles
one line 30 cycles late: 215 cycles
both lines 30 cycles late: 230 cycles
starting strip 2 nm wide: 190 cycles
spacings 30 to 50 nm, bare after 200 cycles: 6.25 %
same spacings, widest gap closes: 250 cycles
random lines, bare after 200 cycles: 36.8 %
random lines, bare part down to 1 %: 922 cycles
point nuclei: 1e+11 per cm2
bare after 100 cycles, lines only: 50.0 %
bare after 100 cycles, with nuclei: 36.5 %
seam not reached by nuclei at 200 cycles: 28.5 %
finished without a failed check
```
